# How sputtering limits the depth of a plasma-nitrided layer

Q: Nitrogen dissolved at a surface diffuses inwards, and the longer one waits the deeper it goes. You say that sputtering stops this. Sputtering acts on the outermost atoms. How can it hold back nitrogen micrometres below?

A: It doesn't hold the nitrogen back. It moves the place from which depth is measured. The surface advances into the solid at a speed \(v\), and a diffusion front slows down as it goes, until its speed is practically that of the surface behind it.

To make this quantitative I take a thick solid, free of nitrogen at \(t=0\), with a flat surface. From then on the dissolved-nitrogen concentration at the surface is held at \(c_s\), and sputtering removes solid at constant \(v>0\). The diffusivity \(D\) is constant. There are no traps, no precipitates and no swelling.

Let \(X\) be the depth below the original surface and \(x\) the depth below the present one, both positive inwards, so that \(X=x+vt\). In the solid at rest the concentration \(C(X,t)\) obeys \(C_t=DC_{XX}\), where subscripts denote derivatives. The same concentration seen from the moving surface is \(c(x,t)=C(x+vt,t)\). At fixed \(x\), \(X\) grows at the rate \(v\), and the chain rule gives

\[
c_t=C_t+vC_X=D\,c_{xx}+v\,c_x .
\]

Q: I would have expected a minus sign before \(v\). The surface moves inwards.

A: Follow a point at fixed \(x\). It moves inwards with the surface, into solid that holds less nitrogen. Since \(c_x<0\), the term \(+vc_x\) lowers the concentration there, as it should.

The flux says the same. Diffusion carries \(-Dc_x\) inwards. A plane at fixed \(x\) moves inwards through the solid, so solid crosses it outwards at speed \(v\), carrying \(vc\). The net inward flux through the plane is

\[
J=-D\,c_x-v\,c ,
\]

and conservation, \(c_t=-J_x\), returns the equation above.

Q: Then what does a steady profile look like?

A: If \(c_t=0\), then \(J_x=0\), so \(J\) has one value at all depths. Far inside, \(c\) and \(c_x\) both vanish, so that value is zero. Hence

\[
D\,\frac{dc}{dx}=-v\,c,\qquad \frac{dc}{c}=-\frac{v}{D}\,dx,\qquad
c=c_s\,e^{-vx/D}.
\]

The constant of integration is fixed by \(c(0)=c_s\). At the surface the diffusive supply is \(-Dc_x(0)=vc_s\), which equals the nitrogen removed with the sputtered solid. Nitrogen still enters all the time, but the stock below the surface no longer grows.

Q: An exponential has no end. In what sense is its depth "limited to \(D/v\)"?

A: The phrase needs a definition. \(D/v\) is the depth at which \(c\) has fallen to \(c_s/e\). It is also the stored nitrogen per area divided by \(c_s\), because \(\int_0^\infty e^{-vx/D}dx=D/v\). If the layer is taken to end at another concentration \(c^*\), its limiting depth is

\[
x^*=\frac{D}{v}\ln\frac{c_s}{c^*}.
\]

For \(c^*=0.1\,c_s\) this is \(2.3\,D/v\). Each contour has a finite limit, but the limits differ.

Q: You have found a steady state. That doesn't show that the system goes there.

A: For that we need the full time dependence, which can be built from two simple solutions.

The first is the familiar one for a solid at rest, \(\operatorname{erfc}\eta\) with \(\eta=X/(2\sqrt{Dt})\). Using \(\frac{d}{d\eta}\operatorname{erfc}\eta=-\frac{2}{\sqrt\pi}e^{-\eta^2}\) and \(\eta_t=-\eta/(2t)\), its time derivative is \(\eta e^{-\eta^2}/(\sqrt\pi\,t)\). Its first space derivative is \(-e^{-\eta^2}/\sqrt{\pi Dt}\), and its second is \(\eta e^{-\eta^2}/(\sqrt\pi\,Dt)\). So it satisfies \(C_t=DC_{XX}\). Rewritten with \(X=x+vt\), it solves the moving-frame equation.

For the second, put \(c=e^{-kx}f(x,t)\) with \(k=v/D\). Then

\[
c_x=e^{-kx}(f_x-kf),\qquad c_{xx}=e^{-kx}(f_{xx}-2kf_x+k^2f).
\]

Insert these and use \(Dk=v\):

\[
f_t=Df_{xx}+(-2v+v)f_x+\left(\frac{v^2}{D}-\frac{v^2}{D}\right)f
=Df_{xx}-vf_x .
\]

This is the original equation with \(v\) reversed, so \(f\) may be the first solution with \(v\) reversed. Half the sum of the two is

\[
\frac{c}{c_s}=\frac12\left[\operatorname{erfc}a+e^{-vx/D}\operatorname{erfc}b\right],
\qquad a=\frac{x+vt}{2\sqrt{Dt}},\quad b=\frac{x-vt}{2\sqrt{Dt}} .
\]

Q: Why that combination?

A: Because it meets the conditions. At \(x=0\) we have \(b=-a\), and \(\operatorname{erfc}a+\operatorname{erfc}(-a)=2\), so \(c=c_s\) at every \(t>0\). As \(t\to0\) at fixed \(x>0\), both \(a\) and \(b\) go to \(+\infty\) and \(c\to0\).

No other bounded solution that vanishes at depth does this. The difference \(w\) of two such solutions would start from zero and be zero at \(x=0\). Multiply its equation by \(w\) and integrate over \(x\), by parts in the first term:

\[
\frac{d}{dt}\int_0^\infty\frac{w^2}{2}\,dx
=-D\int_0^\infty w_x^2\,dx+\frac v2\Big[w^2\Big]_0^\infty
=-D\int_0^\infty w_x^2\,dx\le0 .
\]

An integral that starts at zero, cannot be negative and cannot grow stays zero.

Now let \(t\to\infty\) at fixed \(x\). Then \(a\to+\infty\) and \(b\to-\infty\), so \(\operatorname{erfc}a\to0\) and \(\operatorname{erfc}b\to2\). What remains is \(c_s e^{-vx/D}\).

Q: Could the layer first become deeper than \(D/v\) and then shrink back?

A: Not in this model. Differentiate the profile in time:

\[
\frac{c_t}{c_s}=-\frac1{\sqrt\pi}\left[e^{-a^2}a_t+e^{-vx/D}e^{-b^2}b_t\right].
\]

Since \(a^2-b^2=4xvt/(4Dt)=vx/D\), the two exponential factors are equal. That leaves \((a+b)_t\), and \(a+b=x/\sqrt{Dt}\) has the time derivative \(-x/(2\sqrt D\,t^{3/2})\). Therefore

\[
c_t=c_s\,\frac{x}{2\sqrt{\pi D}\,t^{3/2}}
\exp\left[-\frac{(x+vt)^2}{4Dt}\right]>0\qquad(x>0).
\]

The concentration at each depth rises towards its limit from below, and so does the depth of each contour.

The exponent also gives the waiting time. Expanded, it is \(-x^2/(4Dt)-vx/(2D)-v^2t/(4D)\). At late times the first part is negligible and the rate falls as \(t^{-3/2}e^{-v^2t/(4D)}\). The time scale is \(4D/v^2\).

Q: That chain rests on a change of frame and a lucky guess. Has it met a calculation that uses neither?

A: Yes. The diffusion equation was integrated on a grid fixed in the solid at rest, with the surface grid point removed at each time step. With \(D=0.7\) and \(v=1.3\) in arbitrary consistent units, the profiles were compared at \(t=0.5\), 2 and 6 times \(D/v^2\). The largest difference from the formula was \(9.7\times10^{-4}\) of \(c_s\) for a grid step of \(0.005\,D/v\), and \(4.8\times10^{-4}\) for half that step. It halves with the step, as the error of a first-order method should.

A run to \(t=20\,D/v^2\) with the coarser step \(0.01\,D/v\) ended within \(1.8\times10^{-3}\) of \(c_s\) from \(e^{-vx/D}\) at all depths.

Q: Suppose I weigh the nitrogen instead of measuring a profile. How does the stock grow?

A: Take the supply at the surface first. Differentiating the profile in \(x\) gives

\[
\frac{c_x}{c_s}=-\frac{e^{-a^2}+e^{-vx/D}e^{-b^2}}{2\sqrt{\pi Dt}}
-\frac{v}{2D}e^{-vx/D}\operatorname{erfc}b .
\]

Write \(\tau=v^2t/(4D)\). At \(x=0\), \(a^2=b^2=\tau\) and \(\operatorname{erfc}b=\operatorname{erfc}(-\sqrt\tau)=1+\operatorname{erf}\sqrt\tau\). The supply is then

\[
-Dc_x(0,t)=c_s\left[\sqrt{\frac{D}{\pi t}}\,e^{-\tau}
+\frac v2\left(1+\operatorname{erf}\sqrt\tau\right)\right].
\]

Sputtering removes \(vc_s\). Subtracting it, with \(1-\operatorname{erf}=\operatorname{erfc}\), gives the growth of the stored amount \(N\) per area:

\[
\frac{dN}{dt}=c_s\left[\sqrt{\frac{D}{\pi t}}\,e^{-\tau}-\frac v2\operatorname{erfc}\sqrt\tau\right].
\]

Now use \(dt=(4D/v^2)\,d\tau\) and \(\sqrt{D/t}=v/(2\sqrt\tau)\):

\[
\frac{dN}{d\tau}=\frac{2c_sD}{v}\left[\frac{e^{-\tau}}{\sqrt{\pi\tau}}-\operatorname{erfc}\sqrt\tau\right].
\]

The first term integrates from 0 to \(\operatorname{erf}\sqrt\tau\). The second is integrated by parts twice:

\[
\int_0^\tau\operatorname{erfc}\sqrt s\,ds
=\tau\operatorname{erfc}\sqrt\tau+\frac1{\sqrt\pi}\int_0^\tau\sqrt s\,e^{-s}ds
=\tau\operatorname{erfc}\sqrt\tau-\sqrt{\frac\tau\pi}\,e^{-\tau}+\frac12\operatorname{erf}\sqrt\tau .
\]

Together,

\[
N=\frac{c_sD}{v}\left[\operatorname{erf}\sqrt\tau-2\tau\operatorname{erfc}\sqrt\tau
+2\sqrt{\frac\tau\pi}\,e^{-\tau}\right].
\]

Q: Does this return ordinary diffusion when sputtering is weak?

A: It does. For \(\tau\ll1\), \(\operatorname{erf}\sqrt\tau\approx2\sqrt{\tau/\pi}\), and the bracket is \(4\sqrt{\tau/\pi}\) to leading order. With \(\sqrt\tau=v\sqrt t/(2\sqrt D)\), \(v\) cancels and \(N\approx2c_s\sqrt{Dt/\pi}\), the result for a surface at rest. For \(\tau\gg1\) the bracket tends to 1 and \(N\to c_sD/v\).

So the layer comes close to its limit if the process lasts for a time comparable with \(4D/v^2\) or longer. Sputtering is felt earlier: at a tenth of that time the 1/e depth is already 27% smaller than for a surface at rest. Setting \(v=0\) turns the profile into \(c_s\operatorname{erfc}[x/(2\sqrt{Dt})]\), which deepens as \(\sqrt t\) without bound.

Q: Give me numbers. Is this ever a matter of hours?

A: Take values roughly typical of austenitic stainless steel nitrided near 673 K with low-energy ions at high current: \(D=1.0\times10^{-11}\) cm²/s, a current density of 1.0 mA/cm², 0.50 metal atoms sputtered per ion, \(8.5\times10^{22}\) metal atoms per cm³, and 0.25 nitrogen atoms per metal atom at the surface.

With singly charged ions, the ion flux is the current density divided by the elementary charge, \(6.24\times10^{15}\) cm⁻² s⁻¹. The surface recedes at

\[
v=\frac{0.50\times6.24\times10^{15}}{8.5\times10^{22}}\ \text{cm/s}
=3.67\times10^{-8}\ \text{cm/s},
\]

which is 0.367 nm/s. Then

\[
\frac Dv=\frac{1.0\times10^{-11}}{3.67\times10^{-8}}\ \text{cm}
=2.72\times10^{-4}\ \text{cm}=2.72\ \mu\text{m},
\]

and \(4D/v^2\) is 8.2 h. The 10% contour has its limit at 6.27 µm. With \(c_s=2.1\times10^{22}\) cm⁻³, the limiting stock is \(5.8\times10^{18}\) nitrogen atoms per cm².

The table compares 1/e depths with and without sputtering, at the same \(D\) and \(c_s\). The column "Filled" gives \(N\) over its limit, with sputtering.

| Time (h) | Sputtered (µm) | At rest (µm) | Filled | Metal lost (µm) |
|---|---|---|---|---|
| 1 | 1.70 | 2.42 | 0.57 | 1.3 |
| 4 | 2.40 | 4.83 | 0.84 | 5.3 |
| 8 | 2.61 | 6.83 | 0.94 | 10.6 |
| 24 | 2.72 | 11.84 | 1.00 | 31.7 |

The 1/e depth reaches 95% of its limit after 7.1 h. Going from 8 h to 24 h adds about 0.1 µm of depth and costs 21 µm of steel.

Q: After 24 h you have lost 31.7 µm. Measured from the original surface, the nitrogen has gone deeper than it would have without sputtering!

A: Yes. The 1/e contour then lies \(31.7+2.7=34.4\) µm below the original surface, against 11.8 µm for the surface at rest. What is limited is the depth below the present surface, which is the layer the part keeps. The part must also remain much thicker than \(D/v\) after the loss, because the derivation let \(c\) vanish far inside.

Q: Then should every plasma nitrider fear this limit?

A: No. \(D/v\) is proportional to \(D\), and so is the time scale. For a solid with a diffusivity a thousand times larger, at the same \(v\), the limit would be 2.7 mm and the time scale about 8200 h. If \(c_s\) were held throughout, the 1/e depth after 8 h would be within about 3% of the \(\sqrt t\) law. Holding it would need a richer supply, though: with the ion flux and \(c_s\) of the example, and one nitrogen atom kept per ion, the surface would reach only about 55% of \(c_s\) in 8 h. Weaker sputtering acts more strongly on the time: halving \(v\) at fixed \(D\) doubles the limiting depth and makes the time scale four times longer.

Q: You assumed a constant \(D\). What if nitrogen moves faster where there is more of it?

A: The balance survives, but the exponential doesn't. The steady flux is still zero, so \(D(c)\,c_x=-vc\), or \(dx=-D(c)\,dc/(vc)\). Integrating inwards from the surface,

\[
x(c)=\frac1v\int_c^{c_s}\frac{D(c')}{c'}\,dc',\qquad
N=\int_0^\infty c\,dx=\frac1v\int_0^{c_s}D(c)\,dc .
\]

For bounded \(D\), each contour with \(c>0\) still has a finite depth. The stock is \(c_s\bar D/v\), where \(\bar D\) is the mean of \(D\) over concentration.

As an example let \(D\) rise linearly, fivefold from \(c=0\) to \(c_s\). With \(u=c/c_s\) this is \(D=\bar D(1+4u)/3\), whose mean over \(u\) is \(\bar D\), and

\[
x=\frac{\bar D}{3v}\left[\ln\frac1u+4(1-u)\right].
\]

Compared with constant \(D=\bar D\), the 1/e depth grows by 18%, while the 10% depth shrinks by 15% and the 1% depth by 38%. The profile becomes fuller near the surface and, compared at equal low concentration, steeper at its foot. A time-dependent integration with this \(D(c)\), from a nitrogen-free start to \(t=20\,\bar D/v^2\), gave the predicted 1/e depth, 10% depth and stock to within 2% of each.

Q: And the fixed surface concentration? The formula for the supply is infinite at \(t=0\). No plasma delivers that.

A: Correct, so the condition fails at the start. If each ion brings one nitrogen atom and all are kept, the demand exceeds the ion flux during the first 42 s of the example. That is about 1% of the first hour. With the supply capped at the ion flux, the surface reaches \(c_s\) only after about 100 s, because the nitrogen missing from the start has to be made up. If fewer atoms are kept, both times are longer.

Later the demand falls to \(vc_s\). Divided by the ion flux, this is the sputter yield times the nitrogen per metal atom, \(0.50\times0.25=0.125\). If less than one atom per eight ions is retained, and no neutral nitrogen helps, \(c_s\) cannot be held. The ions also come to rest below the surface, not on it, but a range of 3 nm is only 0.11% of \(D/v\).

Q: So how close is 2.72 µm to a real piece of steel?

A: It is an estimate of size. Layers of some micrometres after hours near 670 K are the right order for this kind of treatment. The inputs limit the accuracy more than the algebra does:

- **Temperature.** With an activation energy of 1.2 eV for \(D\), a surface 10 K hotter has \(D/v\) larger by 35% at fixed \(v\), or about 3.7 µm.
- **Swelling.** Dissolved nitrogen expands the steel. Suppose the exponential holds in depth counted in unswollen metal, and that the volume grows by 20% at \(c_s\), in proportion to \(c\) and wholly along the depth. The 1/e depth is then 13% larger if nitrogen is counted per metal atom, and 25% larger if it is counted per volume of swollen steel.
- **Sputter yield.** \(v\) is proportional to it, so a yield half as large doubles \(D/v\).

Real nitrided stainless steel also departs from constant \(D\), since chromium binds nitrogen. The fivefold variation above is one example of how a varying \(D\) moves the contours. It is not a fitted law for the steel, and a stronger variation can move them further. If nitrides precipitate, dissolved nitrogen alone no longer describes the layer, and the model needs a further equation for what is bound.

Q: Then as a rule for the workshop: when is more time wasted?

A: If the surface concentration is sustained, the temperature and sputtering speed are steady, and the part is thick, then time well beyond \(4D/v^2\) buys almost no depth and costs metal at the rate \(v\). For the fivefold linear rise of \(D\) above, the same holds with \(\bar D\) in place of \(D\). If \(D\) doesn't depend on concentration, the limiting 1/e depth can then be increased only by raising \(D/v\), through a higher diffusivity or slower sputtering. If \(D\) rises with concentration, a higher \(c_s\) increases it too. A layer taken to end at a fixed concentration \(c^*\) becomes deeper in both cases if \(c_s\) is raised. The numerical output lists the main values for the example.

## Table of computed values

```
INPUTS (rough typical values)
temperature = 673 K
diffusivity D = 1.0e-11 cm^2/s
ion current density = 1.0 mA/cm^2
sputter yield = 0.50 metal atoms per ion
metal atom density = 8.50e+22 cm^-3
surface N per metal atom = 0.25
RESULTS
ion flux = 6.242e+15 cm^-2 s^-1
recession speed v = 0.3671 nm/s
surface concentration c_s = 2.125e+22 cm^-3
limiting 1/e depth D/v = 2.724 um
limiting 10% contour depth = 6.272 um
limiting stored N = 5.788e+18 cm^-2
time scale 4D/v^2 = 8.24 h
time for 1/e depth to reach 95% of D/v = 7.14 h
1/e depth with sputtering, without it; stored fraction; metal lost
 1 h: 1.700 um, 2.416 um; 0.5748; 1.32 um
 4 h: 2.401 um, 4.832 um; 0.8443; 5.29 um
 8 h: 2.613 um, 6.834 um; 0.9402; 10.57 um
24 h: 2.719 um, 11.837 um; 0.9968; 31.72 um
48 h: 2.724 um, 16.740 um; 0.9999; 63.44 um
NEGLECTED EFFECTS
D(c_s)/D(0) taken = 5.0, same mean D
  change of limiting 1/e depth = +17.6 %
  change of limiting 10% depth = -14.6 %
  change of limiting 1% depth = -38.0 %
activation energy of D taken = 1.20 eV
  change of D/v for +10 K = +35.4 %
surface volume swelling taken = 20 %, all in depth
  change of limiting 1/e depth = +12.6 %
ion range taken = 3.0 nm
  range over D/v = 0.11 %
steady N need over ion flux = 0.125 (one N per ion)
  N need exceeds ion flux during first 42.1 s
TESTS
largest transient error, grid step 0.0050 D/v = 9.67e-04
largest transient error, grid step 0.0025 D/v = 4.84e-04
largest gap to exp(-vx/D) at t = 20 D/v^2 = 1.79e-03
```
